# Finite-Volume Electron Mass Shift without Spatial Photon Zero Modes: test program

```python
"""Finite-volume mass shift of a charged particle at rest, order alpha.

Result under test (hbar = c = 1, Gaussian charge e^2 = alpha):
  dm = -(alpha*kappa/(2L))*(1 + 2/(mL)) + 3*pi*alpha/(m^2 L^3) + R   (spin 1/2)
  dm = -(alpha*kappa/(2L))*(1 + 2/(mL)) + R0                         (point scalar)
L: side of the periodic cube; photon modes with zero spatial momentum removed.
R, R0: winding sums, exponentially small in mL.
kappa: lattice constant from an Ewald sum.
f(k): self-energy per photon mode, without the factor 4*pi*alpha.
Inside the program the particle mass is 1, so L means mL.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc, k1

pi = np.pi


# ---------- lattice tools ----------
def shell_counts(nmax):
    """Number of integer 3-vectors with squared length N, N = 0..nmax."""
    counts = np.zeros(nmax + 1)
    counts[0] = 1.0
    for _ in range(3):
        new = counts.copy()
        for j in range(1, int(np.sqrt(nmax)) + 1):
            new[j * j:] += 2.0 * counts[:nmax + 1 - j * j]
        counts = new
    return counts


EPS = np.array([0.02, 0.01, 0.005, 0.0025])
COUNTS = shell_counts(int(40 / EPS.min()))
SHELLS = np.nonzero(COUNTS)[0][1:]          # nonzero squared lengths
RADII = np.sqrt(SHELLS)


def sum_minus_integral(g):
    """Sum over n != 0 minus integral of g(|n|), Gaussian cutoff -> 0."""
    values = []
    for eps in EPS:
        lattice = np.sum(COUNTS[SHELLS] * g(RADII) * np.exp(-eps * SHELLS))
        edges = [0.0, 0.5, 2.0, 8.0, 30.0, np.sqrt(40 / eps)]
        integral = 0.0
        for a, b in zip(edges[:-1], edges[1:]):
            integral += quad(
                lambda n: 4 * pi * n * n * g(n) * np.exp(-eps * n * n),
                a, b, epsabs=1e-10, epsrel=1e-12, limit=200)[0]
        values.append(lattice - integral)
    limit = 0.0
    for i, eps in enumerate(EPS):           # polynomial extrapolation to 0
        others = np.delete(EPS, i)
        limit += values[i] * np.prod(others / (others - eps))
    return limit


def ewald_terms(split, shells):
    n = np.sqrt(shells)
    return COUNTS[shells] * (np.exp(-pi * split * shells) / (pi * shells)
                             + erfc(n * np.sqrt(pi / split)) / n)


def ewald_kappa(split):
    return split + 2 / np.sqrt(split) - np.sum(ewald_terms(split, SHELLS[:60]))


kappa = ewald_kappa(1.0)
for split in (0.5, 0.8, 1.7):
    assert abs(ewald_kappa(split) - kappa) < 1e-12
assert round(kappa, 6) == 2.837297
brute_inverse_square = sum_minus_integral(lambda n: 1 / n**2)
brute_inverse = sum_minus_integral(lambda n: 1 / n)
assert abs(brute_inverse_square + pi * kappa) < 1e-7
assert abs(brute_inverse + kappa) < 1e-7


# ---------- self-energy per photon mode ----------
def f_spinor(k):
    energy = np.sqrt(1 + k * k)
    return (1 / (2 * k * k) + 1 / (2 * k)
            - (2 + energy) / (2 * energy * (1 + energy)))


def f_scalar(k):
    energy = np.sqrt(1 + k * k)
    return (1 / (2 * k * k) + 1 / (2 * k)
            - 1 / (2 * energy * (1 + energy)) + 1 / (4 * energy))


sigma = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
beta = np.kron(sigma[2], np.eye(2))
alphas = [np.kron(sigma[0], s) for s in sigma]
gammas = [beta @ a for a in alphas]
rest_spinor = np.array([1, 0, 0, 0], complex)


def frequency_integral(integrand, k):
    """Integral over Euclidean frequency / (2 pi); real part is even."""
    edges = [0.0, k * k / (1 + k), k, 1 + 2 * k, np.inf]
    return sum(quad(lambda x: integrand(x).real, a, b,
                    epsabs=1e-11, epsrel=1e-10, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:])) / pi


def spinor_loop(k):
    direction = np.array([1.0, 2.0, 2.0]) / 3
    k_gamma = sum(k * d * g for d, g in zip(direction, gammas))

    def integrand(x):
        k0 = 1j * x
        middle = (1 - k0) * beta + k_gamma + np.eye(4)
        vertex = beta @ middle @ beta - sum(g @ middle @ g for g in gammas)
        numerator = rest_spinor.conj() @ beta @ vertex @ rest_spinor
        photon = k0**2 - k * k
        return numerator / (photon * (photon - 2 * k0))
    return frequency_integral(integrand, k)


def scalar_loop(k):
    def integrand(x):
        k0 = 1j * x
        photon = k0**2 - k * k
        current_squared = (2 - k0)**2 - k * k
        return (current_squared / (photon * (photon - 2 * k0)) - 4 / photon) / 2
    return frequency_integral(integrand, k)


def coulomb_gauge(k):
    """Time-ordered theory with diagonalized Dirac states of momentum k."""
    levels, states = np.linalg.eigh(k * alphas[2] + beta)
    instant, transverse = 0.0, 0.0
    for level, state in zip(levels, states.T):
        sign = np.sign(level)
        overlap = abs(state.conj() @ rest_spinor)**2
        instant += sign * overlap / (2 * k * k)
        for a in alphas[:2]:
            strength = abs(state.conj() @ a @ rest_spinor)**2
            gap = k + abs(level) - sign
            transverse -= sign * strength / (2 * k * gap)
    return instant, transverse


for k in (0.2, 1.0, 4.0):
    assert abs(spinor_loop(k) - f_spinor(k)) < 1e-7
    assert abs(scalar_loop(k) - f_scalar(k)) < 1e-7
    assert abs(sum(coulomb_gauge(k)) - f_spinor(k)) < 1e-10
k_soft = 0.01
instant_soft, transverse_soft = coulomb_gauge(k_soft)
assert abs(instant_soft * 2 * k_soft**2 - 1) < k_soft
assert abs(transverse_soft * 2 * k_soft - 1) < 2 * k_soft


# ---------- complete shift in units of alpha*m ----------
def direct_shift(f, L):
    return 4 * pi / L**3 * sum_minus_integral(lambda n: f(2 * pi * n / L))


def two_terms(L):
    return -kappa / (2 * L) * (1 + 2 / L)


def cut_spinor(s):
    return (2 + s * s) / (2 * (1 + s * s))


def cut_scalar(s):
    return 1 / (2 * (1 + s * s)) - 0.25


def winding_profile(r, weight):
    value = quad(lambda s: np.exp(-r * (np.sqrt(1 + s * s) - 1)) * weight(s),
                 0, np.inf, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return -np.exp(-r) * value / (2 * pi**2 * r)


def windings(L, weight):
    total = 0.0
    for shell in SHELLS:
        r = L * np.sqrt(shell)
        if r > L + 30:
            break
        total += COUNTS[shell] * winding_profile(r, weight)
    return 4 * pi * total


for r in (1.0, 3.0, 10.0):
    assert abs(winding_profile(r, cut_spinor)) <= k1(r) / (2 * pi**2 * r)

sizes = [2.0, 5.0, 10.0, 20.0, 50.0]
spinor_direct, scalar_direct = {}, {}
for L in sizes:
    spinor_direct[L] = direct_shift(f_spinor, L)
    scalar_direct[L] = direct_shift(f_scalar, L)
    spinor_formula = two_terms(L) + 3 * pi / L**3 + windings(L, cut_spinor)
    scalar_formula = two_terms(L) + windings(L, cut_scalar)
    assert abs(spinor_direct[L] - spinor_formula) < 1e-7
    assert abs(scalar_direct[L] - scalar_formula) < 1e-7


# ---------- composite particle in a uniform vector potential ----------
# two bound charges in one dimension, total canonical momentum zero
mass1, mass2, charge1, charge2, field = 1.0, 2.5, 1.7, -0.7, 0.1
size = 100
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
position = (lower + lower.T) / np.sqrt(2)
momentum = 1j * (lower.T - lower) / np.sqrt(2)
potential = position @ position / 2 + 0.3 * np.linalg.matrix_power(position, 4)


def pair_energy(A):
    one = np.eye(size)
    p1 = momentum - charge1 * A * one
    p2 = -momentum - charge2 * A * one
    H = p1 @ p1 / (2 * mass1) + p2 @ p2 / (2 * mass2) + potential
    return np.linalg.eigvalsh(H)[0]


pair_response = (pair_energy(field) - pair_energy(0.0)) / field**2
pair_universal = (charge1 + charge2)**2 / (2 * (mass1 + mass2))
pair_seagull = charge1**2 / (2 * mass1) + charge2**2 / (2 * mass2)
assert abs(pair_response - pair_universal) < 1e-6
assert abs(pair_seagull - pair_universal) > 0.1

# ---------- numbers for the text ----------
alpha = const.fine_structure
mc2 = const.m_e * const.c**2 / const.e
lam = const.hbar / (const.m_e * const.c)
unit = alpha * mc2
print(f"fine-structure constant alpha = {alpha:.9f}")
print(f"electron rest energy = {mc2:.3f} eV")
print(f"reduced Compton length lambda = {lam * 1e12:.6f} pm")
print("Ewald sum with split 1: kappa = 3 - sum over shells")
partial = 3.0
for shell in SHELLS[:5]:
    term = ewald_terms(1.0, np.array([shell]))[0]
    partial -= term
    print(f"  n^2={shell}: vectors {COUNTS[shell]:.0f},"
          f" term {term:.9f}, partial kappa {partial:.9f}")
print(f"kappa (Ewald, converged) = {kappa:.10f}")
print(f"kappa from brute 1/n^2 sum = {-brute_inverse_square / pi:.8f}")
print(f"kappa from brute 1/|n| sum = {-brute_inverse:.8f}")
print("mode function f in units 1/m^2: k/m, loop, closed, Coulomb gauge")
for k in (0.2, 1.0, 4.0):
    print(f"  {k:.1f}  {spinor_loop(k):.8f}  {f_spinor(k):.8f}"
          f"  {sum(coulomb_gauge(k)):.8f}")
print(f"at k/m={k_soft}: instantaneous part * 2k^2 = "
      f"{instant_soft * 2 * k_soft**2:.6f}")
print(f"at k/m={k_soft}: transverse part * 2mk = "
      f"{transverse_soft * 2 * k_soft:.6f}")
L = 10.0
print(f"worked box: L/lambda = {L:.0f}, L = {L * lam * 1e12:.5f} pm")
print(f"  Coulomb term = {-unit * kappa / (2 * L):.5f} eV")
print(f"  transverse term = {-unit * kappa / L**2:.5f} eV")
print(f"  two-term shift = {unit * two_terms(L):.5f} eV")
print(f"  contact L^-3 term = {unit * 3 * pi / L**3:.5f} eV")
print(f"  winding remainder = {unit * windings(L, cut_spinor):.6f} eV")
print(f"  direct mode sum = {unit * spinor_direct[L]:.5f} eV")
print(f"  direct / rest energy = {alpha * spinor_direct[L]:.6e}")
print("L/lambda, two-term, direct spin 1/2, direct scalar (eV)")
for L in sizes:
    print(f"  {L:4.0f}  {unit * two_terms(L):.4f}"
          f"  {unit * spinor_direct[L]:.4f}  {unit * scalar_direct[L]:.4f}")
print("L/lambda, (direct - two-term)*m^2*L^3/alpha: spin 1/2, scalar")
for L in sizes:
    print(f"  {L:4.0f}  {(spinor_direct[L] - two_terms(L)) * L**3:.5f}"
          f"  {(scalar_direct[L] - two_terms(L)) * L**3:.5f}")
print(f"3*pi = {3 * pi:.5f}")
L_nm = 1e-9 / lam
print(f"box of 1 nm: L/lambda = {L_nm:.3f}")
print(f"  Coulomb term = {-unit * kappa / (2 * L_nm):.6f} eV")
print(f"  transverse term = {-unit * kappa / L_nm**2:.6f} eV")
print(f"bound pair: masses {mass1}, {mass2}; charges {charge1}, {charge2}")
print(f"  energy/A^2: diagonalized {pair_response:.7f},"
      f" Q^2/2M {pair_universal:.7f}, bare seagull {pair_seagull:.7f}")
print("done: every assertion held")
```

Printed output:

```
fine-structure constant alpha = 0.007297353
electron rest energy = 510998.951 eV
reduced Compton length lambda = 0.386159 pm
Ewald sum with split 1: kappa = 3 - sum over shells
  n^2=1: vectors 6, term 0.155665798, partial kappa 2.844334202
  n^2=2: vectors 12, term 0.006899152, partial kappa 2.837435050
  n^2=3: vectors 8, term 0.000133830, partial kappa 2.837301220
  n^2=4: vectors 6, term 0.000003271, partial kappa 2.837297950
  n^2=5: vectors 24, term 0.000000454, partial kappa 2.837297496
kappa (Ewald, converged) = 2.8372974795
kappa from brute 1/n^2 sum = 2.83729748
kappa from brute 1/|n| sum = 2.83729748
mode function f in units 1/m^2: k/m, loop, closed, Coulomb gauge
  0.2  14.26696811  14.26696811  14.26696811
  1.0  0.50000000  0.50000000  0.50000000
  4.0  0.01131143  0.01131143  0.01131143
at k/m=0.01: instantaneous part * 2k^2 = 0.999950
at k/m=0.01: transverse part * 2mk = 0.990000
worked box: L/lambda = 10, L = 3.86159 pm
  Coulomb term = -529.00553 eV
  transverse term = -105.80111 eV
  two-term shift = -634.80664 eV
  contact L^-3 term = 35.14443 eV
  winding remainder = -0.025890 eV
  direct mode sum = -599.68810 eV
  direct / rest energy = -1.173560e-03
L/lambda, two-term, direct spin 1/2, direct scalar (eV)
     2  -5290.0553  -2516.2605  -5510.8318
     5  -1481.2155  -1212.4925  -1483.5612
    10  -634.8066  -599.6881  -634.8122
    20  -290.9530  -286.5600  -290.9530
    50  -110.0332  -109.7520  -110.0332
L/lambda, (direct - two-term)*m^2*L^3/alpha: spin 1/2, scalar
     2  5.95085  -0.47365
     5  9.00802  -0.07863
    10  9.41783  -0.00150
    20  9.42478  -0.00000
    50  9.42478  -0.00000
3*pi = 9.42478
box of 1 nm: L/lambda = 2589.605
  Coulomb term = -2.042804 eV
  transverse term = -0.001578 eV
bound pair: masses 1.0, 2.5; charges 1.7, -0.7
  energy/A^2: diagonalized 0.1428571, Q^2/2M 0.1428571, bare seagull 1.5430000
done: every assertion held
```
